Does mean carrier energy determine hot-carrier damage?

**Q.** I am comparing two places along the interface between a silicon channel and its SiO₂ gate oxide. The electron density is the same at both, and so is the mean electron energy. Bonds at the interface are broken by the energy electrons bring, so the damage rates must be equal. Why would I need the whole energy distribution?

**A.** Write down what your argument assumes about one electron. Let E be its kinetic energy above the band edge, f(E) the normalized energy distribution and n the density. If electrons act one at a time, the damage rate is a sum over electrons:

R = n ∫₀^∞ f(E) D(E) dE.

D(E) is the damage rate per unit density at energy E, a cross-section times a speed. Cooperative heating of a bond by many slow electrons is outside this model.

Now ask which D makes R depend on the mean energy Ē alone. Take three energies E₁ < E₂ < E₃, and choose λ so that

E₂ = λE₁ + (1 − λ)E₃.

Put all electrons at E₂, or put a share λ at E₁ and the rest at E₃. The means agree, so your claim requires

D(E₂) = λD(E₁) + (1 − λ)D(E₃).

The point at E₂ must lie on the chord between the other two. If that holds for every such triple, D is a straight line, D = a + bE. Conversely, a straight line gives R = n(a + bĒ). Your claim therefore holds for arbitrary distributions if and only if D is linear in energy, apart from a constant.

**Q.** Breaking a bond takes a minimum energy, so D is zero below some threshold E₀ and positive above it.

**A.** Then D is not a straight line: a line that vanishes over a whole interval vanishes everywhere. Energy is needed, but energy spread over many electrons below threshold does nothing in this model.

**Q.** Surely the mean still restricts how many electrons can be above threshold?

**A.** It sets an upper limit. Let P be the fraction at or above E₀. An electron there has energy at least E₀, and any other has at least zero. Averaging these lower bounds gives

Ē ≥ E₀P, so P ≤ Ē/E₀.

The limit is reached by a share Ē/E₀ of electrons at E₀ and the rest at zero. If Ē < E₀, the opposite extreme is P = 0, with every electron at Ē. For E₀ = 1.5 eV and Ē = 73.68 meV the allowed range is

0 ≤ P ≤ 0.07368/1.5 = 0.0491.

The mean permits anything from no electrons above threshold to nearly five in a hundred.

**Q.** Those extremes are artificial. Electrons scatter, and I would expect something like a Maxwellian. Its temperature follows from the mean, and then everything else follows too.

**A.** Within the family of Maxwellians that is right: the shape is fixed and one number labels each member. The question is whether the electrons at your two places belong to that family. Suppose 90 percent are at 300 K and 10 percent at 3000 K, as when heated electrons enter a region full of cold ones. I take the two populations as given, with a parabolic band and classical occupation.

First, the energy density of one Maxwellian. The number of states in a momentum shell is proportional to p² dp. With p² = 2mE this becomes √E dE up to a constant. The Boltzmann factor multiplies it, and the normalizing integral is

∫₀^∞ √E exp(−E/kT) dE = (kT)^(3/2) Γ(3/2) = (√π/2)(kT)^(3/2).

Hence

f(E) = (2/√π)(kT)^(−3/2) √E exp(−E/kT).

One more power of E in the integral gives the mean, kT Γ(5/2)/Γ(3/2) = (3/2)kT. For the mixture,

Ē = (3/2)k(0.9·300 K + 0.1·3000 K) = (3/2)k·570 K = 73.68 meV.

A single Maxwellian at 570 K has the same mean.

**Q.** Then how many electrons does each have above 1.5 eV?

**A.** Set y = E/kT and x = E₀/kT. The fraction above threshold is

F = (2/√π) ∫ₓ^∞ √y e^(−y) dy.

Integrate by parts, differentiating √y:

F = (2/√π)[√x e^(−x) + ½ ∫ₓ^∞ y^(−1/2) e^(−y) dy].

In the last integral put y = t², so that dy = 2t dt. It becomes 2∫ e^(−t²) dt from √x to infinity, which is √π erfc(√x). Therefore

F = 2√(x/π) e^(−x) + erfc(√x).

At 1.5 eV the values are:

300 K: x = 58.02, F = 5.484×10⁻²⁵
570 K: x = 30.54, F = 3.461×10⁻¹³
3000 K: x = 5.802, F = 8.868×10⁻³

The mixture has

F_mix = 0.9·5.484×10⁻²⁵ + 0.1·8.868×10⁻³ = 8.868×10⁻⁴,

practically all of it from the hot part. The ratio to the Maxwellian of equal mean is

8.868×10⁻⁴ / 3.461×10⁻¹³ = 2.56×10⁹.

As an independent check, two million electrons were drawn at random from the mixture, each with three Gaussian momentum components. Their mean energy was 73.82 meV, and a fraction 8.840×10⁻⁴ lay above 1.5 eV.

**Q.** Nine powers of ten from a tenth of the electrons. Where does the factor come from?

**A.** From the exponentials. In the erfc integral, y^(−1/2) is at most x^(−1/2), so the erfc term is less than 1/(2x) of the first term. Drop it, and write w for the hot share, T_h for its temperature and T_m for 570 K:

F_mix/F(T_m) ≈ w √(T_m/T_h) exp[(E₀/k)(1/T_m − 1/T_h)].

The exponent is 30.538 − 5.802 = 24.736, so

0.1·√0.19·e^(24.736) = 2.41×10⁹,

about 6 percent below the full ratio. With T_m given, the hot share contributes only the prefactor 0.1, while the difference between T_m and T_h contributes an exponential factor of more than 10¹⁰. The share also helps to set T_m, through the mean energy.

**Q.** So a mixture is worse than a Maxwellian of the same mean energy?

**A.** Not for every threshold. Look at how F changes with temperature. Its lower limit is x, and dx/dT = −x/T, so

dF/dT = (2/√π) √x e^(−x) · x/T = (2/√π)(k/E₀) x^(5/2) e^(−x),

where the last form uses 1/T = kx/E₀. Next,

d/dx [x^(5/2) e^(−x)] = x^(3/2) e^(−x) (5/2 − x).

For x > 5/2 the slope dF/dT falls as x rises. Since x falls as T rises, the slope grows with temperature, and F is convex in T. The boundary x = 5/2 is

T* = 0.4E₀/k.

On a convex curve, the average of two values lies above the curve at the average temperature. So if both temperatures are below T*, the mixture has the larger tail. If both are above T*, F is concave there and the mixture has the smaller tail.

For 1.5 eV, T* is 6963 K, and both 300 K and 3000 K lie below it. For a threshold of 0.05 eV, thirty times lower, T* is 232 K and both lie above. The fractions above 0.05 eV are 0.3427 for the mixture and 0.5650 for the Maxwellian: the order is reversed. The two tails are equal at a threshold of 0.168 eV. The mixture holds more very slow electrons and more very fast ones, and the Maxwellian holds more in between.

**Q.** You have counted electrons, but damage also depends on how effective each one is. Could that cancel the difference?

**A.** Here it increases it. Let the cross-section rise as (E − E₀)^s above threshold. In a parabolic band the speed is proportional to √E. For isotropic motion the flux onto the interface adds a constant geometric factor, which cancels in a ratio. Apart from constants, the rate per electron is

J = (2/√π)(kT)^(−3/2) ∫ E (E − E₀)^s exp(−E/kT) dE, from E₀ to infinity.

One √E came from the density of states and one from the speed. Substitute E = E₀ + kTu. Then E = kT(x + u), (E − E₀)^s = (kT)^s u^s and dE = kT du, which together supply s + 2 powers of kT:

J = (2/√π)(kT)^(s+1/2) e^(−x) ∫₀^∞ (x + u) u^s e^(−u) du
= (2/√π)(kT)^(s+1/2) e^(−x) [Γ(s + 2) + xΓ(s + 1)].

Take s = 2, a round model value, for which the bracket is 6 + 2x. The weighted sum for the mixture is J = 2.039×10⁻⁴ eV^2.5, and the 570 K Maxwellian gives 2.211×10⁻¹⁵ eV^2.5. The rate ratio is

2.039×10⁻⁴ / 2.211×10⁻¹⁵ = 9.2×10¹⁰,

about 36 times the population ratio. For large x, J/F tends to 2(kT)²√E₀, because electrons above threshold exceed it by an energy of order kT. That accounts for (3000/570)² ≈ 28; the remaining factor of about 1.3 comes from corrections of relative order 1/x.

If this mechanism acts alone at a constant rate, the damage done by the mixture in 1 s takes the Maxwellian about 2900 years. This expresses a ratio and does not predict a device lifetime.

**Q.** Could I keep one temperature but choose a higher one? And does a higher mean at least signal more damage?

**A.** Test the second idea with a Maxwellian at 1000 K. Its mean is 129.3 meV, well above the mixture's 73.68 meV. Its fraction above 1.5 eV is 1.334×10⁻⁷, and the mixture has about 6650 times more. In this pair the higher mean goes with the smaller tail.

For the first idea, find the temperature T_eq at which one Maxwellian reproduces the mixture's tail. At 1.5 eV it is 2107 K. At 3.1 eV, roughly the barrier from the silicon conduction band into SiO₂, it is 2502 K. A value fitted to one process fails for the other.

The drift follows from the leading form of F. Setting √x e^(−x) at T_eq equal to w√x e^(−x) at T_h and taking logarithms gives

(E₀/k)(1/T_eq − 1/T_h) ≈ ln(1/w) + ½ ln(T_h/T_eq).

For thresholds above 0.168 eV, T_eq lies between T_m and T_h, so the right side stays bounded. As E₀ grows, the difference of inverse temperatures must shrink, and T_eq approaches T_h. The highest thresholds see the hot population's temperature, with its small share as a prefactor.

**Q.** Your electrons are idealized. How much survives the things you left out?

**A.** In the first five cases below, the single-temperature distribution used for comparison is matched again to the new mean energy, and the population ratio at 1.5 eV is recomputed. It is a Maxwellian except in the degenerate case, where it is a Fermi–Dirac distribution.

*Band shape.* Take a density of states proportional to √(E(1 + αE))(1 + 2αE), with α = 0.5 per eV. Hot electrons then have a higher mean energy at the same temperature. The matched temperature rises to 615.6 K and the ratio falls to 2.2×10⁸. Most of the drop is the reference's exponential: x goes from 30.54 to 28.28, a factor of 9.6.

*Confinement.* For a single subband the density of states is constant, F = e^(−x) and the mean is kT. The matched temperature stays 570 K, and the ratio is 0.1·e^(24.736) = 5.5×10⁹. This is a limiting case: at 1.5 eV a real inversion layer has many subbands open, and the ratio then depends on the shape of the well. With silicon's valley masses, a triangular well lowers it by a factor of about 19 at 0.1 MV/cm, 3 at 0.5 MV/cm and 1.6 at 1 MV/cm, while square wells 3 to 5 nm wide raise it by a factor of about 2 to 4.

*Limited supply.* Cutting each of the two populations at 2.5 eV and renormalizing it gives 2.55×10⁹. The lost tail is largely offset by the slightly lower matched temperature.

*Temperature of use.* With the cold part at 400 K, the match is at 660 K and the ratio is 4.3×10⁷. The Maxwellian's tail gains far more from the warming than the mixture's does.

*Degeneracy.* At 10¹⁹ electrons per cm³, with a density-of-states mass of 1.1 electron masses, Fermi–Dirac statistics move the match to 571.6 K and the ratio to 2.25×10⁹.

Unequal masses along the crystal axes change nothing here. Writing each momentum component as pᵢ = √mᵢ uᵢ gives E = ½Σuᵢ², with a constant Jacobian, so the energy distribution is the isotropic one.

**Q.** And relaxation? Collisions should turn your mixture into my Maxwellian.

**A.** If electrons collided among themselves for long enough, with no energy entering or leaving, they would. Number and energy are conserved, so the classical end state is the Maxwellian at 570 K. The example needs hot electrons to arrive faster than they relax.

Consider a field-free path of 20 nm. With a phonon of 60 meV emitted every 10 nm, a hot electron loses 60·20/10 = 120 meV. Reaching the interface above 1.5 eV then requires a start above 1.62 eV, which leaves 0.650 of the hot tail. This holds for a straight path with evenly spaced emissions. Scattering also turns electrons. If each emission sends the electron in a random direction, about half of those that start straight toward the interface return to their starting plane instead of crossing the 20 nm, and of those that do arrive, three quarters have lost more than 120 meV if the emissions are evenly spaced, and about half if the free paths are exponentially distributed with mean 10 nm.

For the loss to cold electrons, let a fast electron pass a resting one at distance b. With C = e²/(4πε), the transverse force at position z along the path is Cb/(b² + z²)^(3/2). Since dt = dz/v, the momentum kick times the speed is

vΔp = ∫ Cb/(b² + z²)^(3/2) dz = 2C/b.

The energy given away is (Δp)²/(2m) = (2C/b)²/(2mv²) = C²/(Eb²), because 2mv² = 4E. Summing over the electrons in rings of area 2πb db gives

loss per length = n ∫ 2πb · C²/(Eb²) db = (2πnC²/E) ln(b_max/b_min).

I take b_max as the classical screening length √(kT/(4πCn)) of the cold electrons, and b_min as ħ/(mv). With relative permittivity 11.7 and conduction mass 0.3 electron masses, C = 0.1231 eV nm and the distances run from 0.291 to 1.293 nm. At n = 0.01 per nm³ and E = 1.5 eV, the loss over 20 nm is 19 meV. The logarithm is only about 1.5 and collective losses are omitted, so this is an order of magnitude. Including collective losses in a linear-response estimate raises it to between 40 and 50 meV in a parabolic band, below the phonon loss of 120 meV. Apart from the logarithm the loss scales as 1/v², and with α = 0.5 per eV the speed at 1.5 eV is only about half the parabolic one. The same estimate then gives about 120 meV, as large as the phonon loss, so at this density the cold electrons cannot be neglected.

**Q.** How close is all this to an actual transistor?

**A.** The numbers are round values for the drain end of a short-channel silicon transistor with an SiO₂ gate oxide. The density of 10¹⁹ per cm³ is also a round value, not an upper limit: a strong inversion layer about 3 nm thick can hold some three times as much, and the loss to cold electrons then reaches the phonon loss in a parabolic band and is more than twice as large with α = 0.5 per eV. The 1.5 eV threshold is a model choice, since bond-breaking energies vary with the bond and its vibrational state. A 2.5 V supply belongs to older or higher-voltage devices; many logic transistors now run near 1 V. A sharp cut below 1.5 eV would remove the tail in this model, although initial thermal energy and collisions can carry some electrons past such a cut. Real devices also break the assumptions of a parabolic band and a 300 K cold part. Combining the nonparabolic band, the 2.5 eV limit and 400 K lowers the population ratio from 2.6×10⁹ to 7.7×10⁶. Silicon's full band structure at 1.5 eV and a distribution computed from the actual field would change it further; neither is included.

**Q.** Then when may I keep using the mean energy?

**A.** When the shape of the distribution is known to be the same function of the mean at every place and bias you compare, and the damage law was calibrated for that shape. Your two places meet the first condition if both are locally Maxwellian. They fail it if one contains a separate hot population. There you need the distribution above threshold, or at least the share and temperature of the hot electrons. The numerical output lists the values for this example.

Calculated quantities

```
Cold, hot temperature: 300, 3000 K; hot share 0.10
Thresholds: 1.5, 3.1 eV; cross-section power 2
Matched Maxwellian temperature: 570.0 K
Common mean energy: 73.68 meV
T = 300 K: kT = 25.85 meV, x = 58.023
  fraction above 1.5 eV = 5.484e-25
T = 570 K: kT = 49.12 meV, x = 30.538
  fraction above 1.5 eV = 3.461e-13
T = 3000 K: kT = 258.52 meV, x = 5.802
  fraction above 1.5 eV = 8.868e-03
Mixture fraction above 1.5 eV: 8.868e-04
Population ratio, mixture/Maxwellian: 2.562e+09
Leading estimate of that ratio: 2.410e+09
Cold part's share of mixture tail: 5.56e-22
Sampled carriers: 2000000; mean 73.82 meV
Sampled fraction above threshold: 8.840e-04
Allowed tail at this mean: 0.0000 to 0.0491
Rate integral, mixture: 2.039e-04 eV^2.5
Rate integral, Maxwellian: 2.211e-15 eV^2.5
Damage-rate ratio: 9.223e+10
1 s for mixture matches 2924 years for Maxwellian
Curvature changes sign at: 6963 K
Tails equal at threshold: 0.1681 eV
Above 0.05 eV: mixture 0.3427, Maxwellian 0.5650
1000 K Maxwellian: mean 129.3 meV, tail 1.334e-07
Mixture tail / 1000 K tail: 6648
Equivalent tail temperature at 1.5 eV: 2107 K
Equivalent tail temperature at 3.1 eV: 2502 K
Nonparabolicity 0.5 per eV; supply limit 2.5 eV
nonparabolic band: matched T 615.6 K, ratio 2.23e+08
two-dimensional states: matched T 570.0 K, ratio 5.53e+09
supply limit: matched T 569.6 K, ratio 2.55e+09
cold part at 400 K: matched T 660.0 K, ratio 4.27e+07
band+limit+400 K: matched T 699.6 K, ratio 7.72e+06
Density 1e+19 per cm3; density-of-states mass 1.1 m_e
Degenerate gas: matched T 571.6 K, ratio 2.25e+09
Phonon 60 meV, free path 10 nm, path 20 nm
Phonon loss 120 meV; hot tail left 0.650
Relative permittivity 11.7; conduction mass 0.3 m_e
Coulomb constant C = 0.1231 eV nm
Impact distances: 0.291 to 1.293 nm
Loss to cold electrons on path: 18.9 meV
```
